# Uniform Positive Oxide Charge and the Triangular-Barrier WKB Exponent: verification in Python

```python
"""
Result under test: at fixed cathode field F, a weak uniform positive charge
density rho raises the WKB exponent B of a triangular barrier by the fraction
    2 s / 5,   s = rho * phi / (eps * q * F**2).
phi: barrier energy; eps: static permittivity; q: elementary charge (> 0).
The barrier is V(x) = phi - q F x + q rho x**2 / (2 eps), x from the cathode.
Working units: nm, eV, V/nm.  'bend' denotes rho/eps in V/nm^2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.special import ai_zeros

# ---------- inputs: rough typical values for silicon / SiO2 ----------
phi = 3.1                 # eV
mass = 0.42               # electron masses
eps_r = 3.9
field_MV_cm = 8.0
thickness = 10.0          # nm
density_cm3 = 1.0e18      # singly charged trapped holes
temperature = 300.0       # K
eps_optical = 2.1
oxide_gap = 9.0           # eV
eps_silicon = 11.7
mass_silicon = 0.92       # two-fold valleys, normal to a (100) surface
breakdown_MV_cm = 10.0

field = field_MV_cm * 0.1                                  # V/nm
rho = sc.e * density_cm3 * 1e6                             # C/m^3
bend = rho / (eps_r * sc.epsilon_0) * 1e-18                # V/nm^2
two_m_hbar2 = 2 * mass * sc.m_e * sc.e / sc.hbar**2 * 1e-18  # 1/(eV nm^2)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
s = bend * phi / field**2
exit_bare = phi / field
exit_charged = exit_bare * (1 - np.sqrt(1 - 2 * s)) / s

# ---------- exponent of any barrier, by midpoint quadrature ----------
cells = 400000
step = thickness / cells
x = (np.arange(cells) + 0.5) * step


def barrier(height, curvature):
    return height - field * x + curvature * x**2 / 2


def exponent(potential):
    positive = np.maximum(potential, 0.0)
    return 2 * np.sqrt(two_m_hbar2) * np.sum(np.sqrt(positive)) * step


B_bare = exponent(barrier(phi, 0.0))
B_charged = exponent(barrier(phi, bend))
delta_B = B_charged - B_bare
B_formula = 4 * np.sqrt(two_m_hbar2) * phi**1.5 / (3 * field)
assert abs(B_bare / B_formula - 1) < 1e-6
assert exit_charged < thickness
last_positive = x[barrier(phi, bend) > 0][-1]
assert abs(last_positive - exit_charged) < 2 * step

# ---------- barrier shape from a discretized Poisson equation ----------


def poisson(voltage, curvature, intervals=2000):
    """Electrostatic potential between plates held at 0 and voltage."""
    h = thickness / intervals
    n = intervals - 1
    bands = np.ones((3, n))
    bands[1] = -2.0
    right = np.full(n, -curvature * h**2)
    right[-1] -= voltage
    inner = solve_banded((1, 1), bands, right)
    nodes = np.linspace(0, thickness, intervals + 1)
    return nodes, np.concatenate(([0.0], inner, [voltage]))


voltage_fixed_field = field * thickness - bend * thickness**2 / 2
nodes, psi = poisson(voltage_fixed_field, bend)
h_node = nodes[1]
cathode_slope = (-3 * psi[0] + 4 * psi[1] - psi[2]) / (2 * h_node)
anode_slope = (3 * psi[-1] - 4 * psi[-2] + psi[-3]) / (2 * h_node)
assert abs(cathode_slope - field) < 1e-6
assert anode_slope < cathode_slope
shape_error = phi - np.interp(x, nodes, psi) - barrier(phi, bend)
assert np.max(np.abs(shape_error)) < 1e-6

# ---------- coefficient, closed form and series of the scaled integral ----------
mp.mp.dps = 30


def scaled_ratio(strength):
    """B/B0 by direct quadrature of the scaled barrier."""
    strength = mp.mpf(strength)
    end = 2 / (1 + mp.sqrt(1 - 2 * strength))

    def integrand(z):          # u = end*(1-z^2) removes the square-root endpoint
        u = end * (1 - z * z)
        return mp.sqrt(abs(1 - u + strength * u * u / 2)) * 2 * z * end
    return mp.quad(integrand, [0, 1]) * 3 / 2


small = mp.mpf("1e-5")
slope = (scaled_ratio(small) - 1) / small
second = (scaled_ratio(small) - 1 - 2 * small / 5) / small**2
assert abs(slope - mp.mpf(2) / 5) < 1e-5
assert abs(second - mp.mpf(12) / 35) < 1e-4
table = []
for strength in (0.02, 0.1, 0.2, 0.4):
    direct = scaled_ratio(strength)
    t = 2 * mp.mpf(strength)
    root = mp.sqrt(t)
    closed = 1.5 * (1 - (1 - t) * mp.atanh(root) / root) / t
    series = sum(3 * t**n / ((2 * n + 1) * (2 * n + 3)) for n in range(300))
    assert abs(direct - closed) < 1e-10
    assert abs(direct - series) < 1e-10
    table.append((strength, 0.4 * strength, float(direct - 1)))
assert abs(delta_B / B_bare - float(scaled_ratio(s) - 1)) < 1e-6
assert abs(delta_B / B_bare / (0.4 * s) - 1) < 1.5 * s

# ---------- direct Schroedinger transmission ----------
cathode_kinetic = 1.0     # eV


def log_transmission(curvature):
    def potential(z):
        return phi - field * z + curvature * z**2 / 2

    def rhs(z, y):
        return [y[1], two_m_hbar2 * potential(z) * y[0]]
    k = np.sqrt(-two_m_hbar2 * potential(thickness))
    k_prime = two_m_hbar2 * (field - curvature * thickness) / (2 * k)
    wave = 1 / np.sqrt(k) + 0j
    start = [wave, (1j * k - k_prime / (2 * k)) * wave]
    sol = solve_ivp(rhs, (thickness, 0.0), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    k_in = np.sqrt(two_m_hbar2 * cathode_kinetic)
    incident = (sol.y[0, -1] + sol.y[1, -1] / (1j * k_in)) / 2
    return -np.log(k_in * abs(incident)**2)


wave_change = log_transmission(0.0) - log_transmission(bend)
assert abs(wave_change / delta_B - 1) < 0.02

# ---------- fixed voltage instead of fixed cathode field ----------
voltage = field * thickness


def exponent_fixed_voltage(curvature):
    grid, potential = poisson(voltage, curvature)
    return exponent(phi - np.interp(x, grid, potential))


B_voltage = exponent_fixed_voltage(bend)
fraction_voltage = B_voltage / B_bare - 1
law_voltage = -bend / field * (thickness / 2 - 0.4 * exit_bare)
weak_fraction = exponent_fixed_voltage(bend / 100) / B_bare - 1
assert abs(weak_fraction / (law_voltage / 100) - 1) < 0.01
assert fraction_voltage < 0 < delta_B
grid_v, psi_v = poisson(voltage, bend)
field_voltage = (-3 * psi_v[0] + 4 * psi_v[1] - psi_v[2]) / (2 * h_node)
assert abs(field_voltage - field - bend * thickness / 2) < 1e-6

# ---------- sizes of neglected effects ----------
image = -coulomb / (4 * eps_optical * x)
B_image = exponent(barrier(phi, 0.0) + image)
delta_image = exponent(barrier(phi, bend) + image) - B_image

surface_field = field * eps_r / eps_silicon
hbar2_2m_si = sc.hbar**2 / (2 * mass_silicon * sc.m_e * sc.e) * 1e18
subband = -ai_zeros(1)[0][0] * (hbar2_2m_si * surface_field**2)**(1 / 3)
B_subband = exponent(barrier(phi - subband, 0.0))
delta_subband = exponent(barrier(phi - subband, bend)) - B_subband


def two_band(potential):
    return potential * (1 - potential / oxide_gap)


# Only the forbidden region counts; negative values are clipped in exponent().
B_two_band = exponent(two_band(barrier(phi, 0.0)))
delta_two_band = exponent(two_band(barrier(phi, bend))) - B_two_band


def energy_slope(curvature, dE=0.01):
    return (exponent(barrier(phi + dE, curvature))
            - exponent(barrier(phi - dE, curvature))) / (2 * dE)


slope_bare, slope_charged = energy_slope(0.0), energy_slope(bend)
kT = sc.k * temperature / sc.e


def thermal(c):
    return np.pi * c * kT / np.sin(np.pi * c * kT)


assert slope_charged * kT < 1
supply_factor = (slope_bare / slope_charged)**2
thermal_bare, thermal_charged = thermal(slope_bare), thermal(slope_charged)

spacing = (density_cm3 * 1e-21)**(-1 / 3)
lateral = 2.0             # nm, distance of the path from one trapped hole
depth = exit_bare / 2
hole = -coulomb / eps_r * (1 / np.hypot(x - depth, lateral)
                           - 1 / np.hypot(x + depth, lateral))
delta_hole = exponent(barrier(phi, 0.0) + hole) - B_bare
area_share = density_cm3 * 1e-21 * exit_bare * np.pi * lateral**2
assert delta_hole < 0 and abs(delta_hole) > delta_B
assert spacing > exit_bare
assert B_image < B_bare and B_subband < B_bare and B_two_band < B_bare

# ---------- output ----------
print(f"Barrier energy: {phi:.2f} eV")
print(f"Tunnelling mass: {mass:.2f} electron masses")
print(f"Static relative permittivity: {eps_r:.1f}")
print(f"Cathode field: {field_MV_cm:.2f} MV/cm")
print(f"Oxide thickness: {thickness:.1f} nm")
print(f"Trapped-hole density: {density_cm3:.1e} cm^-3")
print(f"Charge density: {rho * 1e-6:.4f} C/cm^3")
print(f"Field drop per length, rho/eps: {bend * 10:.5f} MV/cm per nm")
print(f"Strength s: {s:.5f}")
print(f"Exit distance, no charge: {exit_bare:.3f} nm")
print(f"Exit distance, with charge: {exit_charged:.3f} nm")
print(f"Barrier rise at the bare exit: {bend * exit_bare**2 / 2:.4f} eV")
print(f"Field at anode: {anode_slope * 10:.3f} MV/cm")
print(f"Oxide voltage at fixed cathode field: {voltage_fixed_field:.3f} V")
print(f"Exponent B0: {B_bare:.3f}")
print(f"First-order fraction 2s/5: {40 * s:.4f} %")
print(f"Full WKB fraction: {100 * delta_B / B_bare:.4f} %")
print(f"First-order exponent increase: {0.4 * s * B_bare:.4f}")
print(f"Full WKB exponent increase: {delta_B:.4f}")
print(f"Transmission factor exp(-increase): {np.exp(-delta_B):.4f}")
print(f"Cathode kinetic energy in wave test: {cathode_kinetic:.1f} eV")
print(f"Wave-equation log transmission loss: {wave_change:.4f}")
print(f"Numerical first coefficient: {float(slope):.6f}")
print(f"Numerical second coefficient: {float(second):.6f}")
for strength, first, full in table:
    print(f"s={strength:.2f}: first order {100*first:.3f} %, full {100*full:.3f} %")
print(f"Fixed voltage: {voltage:.2f} V")
print(f"Fixed voltage, cathode field: {field_voltage * 10:.3f} MV/cm")
print(f"Fixed voltage, first-order fraction: {100 * law_voltage:.3f} %")
print(f"Fixed voltage, full fraction: {100 * fraction_voltage:.3f} %")
print(f"Fixed voltage, exponent change: {B_voltage - B_bare:.4f}")
print(f"Fixed voltage, transmission factor: {np.exp(B_bare - B_voltage):.3f}")
print(f"Optical relative permittivity: {eps_optical:.1f}")
print(f"Image force: B0 {B_image:.3f}, charge increase {delta_image:.4f}")
print(f"Silicon: permittivity {eps_silicon:.1f}, mass {mass_silicon:.2f}")
print(f"Lowest subband energy, high estimate: {subband:.3f} eV")
print(f"Subband: B0 {B_subband:.3f}, charge increase {delta_subband:.4f}")
print(f"Oxide gap for two-band dispersion: {oxide_gap:.1f} eV")
print(f"Two-band: B0 {B_two_band:.3f}, charge increase {delta_two_band:.4f}")
print(f"Supply prefactor ratio, charged/bare: {supply_factor:.4f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal factor, bare: {thermal_bare:.4f}")
print(f"Thermal factor, charged: {thermal_charged:.4f}")
print(f"Rough breakdown field: {breakdown_MV_cm:.0f} MV/cm")
print(f"Cathode field / breakdown field: {field_MV_cm / breakdown_MV_cm:.2f}")
print(f"Side of the cube holding one trapped hole: {spacing:.2f} nm")
print(f"Single hole: depth {depth:.2f} nm, lateral distance {lateral:.1f} nm")
print(f"Single hole, local exponent change: {delta_hole:.3f}")
print(f"Single hole, local transmission factor: {np.exp(-delta_hole):.2f}")
print(f"Area share within that lateral distance: {100 * area_share:.2f} %")
print("all good")
```

It prints:

```
Barrier energy: 3.10 eV
Tunnelling mass: 0.42 electron masses
Static relative permittivity: 3.9
Cathode field: 8.00 MV/cm
Oxide thickness: 10.0 nm
Trapped-hole density: 1.0e+18 cm^-3
Charge density: 0.1602 C/cm^3
Field drop per length, rho/eps: 0.04640 MV/cm per nm
Strength s: 0.02247
Exit distance, no charge: 3.875 nm
Exit distance, with charge: 3.920 nm
Barrier rise at the bare exit: 0.0348 eV
Field at anode: 7.536 MV/cm
Oxide voltage at fixed cathode field: 7.768 V
Exponent B0: 30.203
First-order fraction 2s/5: 0.8990 %
Full WKB fraction: 0.9167 %
First-order exponent increase: 0.2715
Full WKB exponent increase: 0.2769
Transmission factor exp(-increase): 0.7581
Cathode kinetic energy in wave test: 1.0 eV
Wave-equation log transmission loss: 0.2767
Numerical first coefficient: 0.400003
Numerical second coefficient: 0.342861
s=0.02: first order 0.800 %, full 0.814 %
s=0.10: first order 4.000 %, full 4.387 %
s=0.20: first order 8.000 %, full 9.784 %
s=0.40: first order 16.000 %, full 26.974 %
Fixed voltage: 8.00 V
Fixed voltage, cathode field: 8.232 MV/cm
Fixed voltage, first-order fraction: -2.001 %
Fixed voltage, full fraction: -1.978 %
Fixed voltage, exponent change: -0.5973
Fixed voltage, transmission factor: 1.817
Optical relative permittivity: 2.1
Image force: B0 27.603, charge increase 0.2694
Silicon: permittivity 11.7, mass 0.92
Lowest subband energy, high estimate: 0.335 eV
Subband: B0 25.440, charge increase 0.2076
Oxide gap for two-band dispersion: 9.0 eV
Two-band: B0 26.859, charge increase 0.2554
Supply prefactor ratio, charged/bare: 0.9699
Temperature: 300 K
Thermal factor, bare: 1.2801
Thermal factor, charged: 1.2905
Rough breakdown field: 10 MV/cm
Cathode field / breakdown field: 0.80
Side of the cube holding one trapped hole: 10.00 nm
Single hole: depth 1.94 nm, lateral distance 2.0 nm
Single hole, local exponent change: -1.158
Single hole, local transmission factor: 3.18
Area share within that lateral distance: 4.87 %
all good
```
